# Transient removal when ions strike a fully halogenated surface: verification in Python

```python
# Result under test: when ions are switched on over a fully halogenated surface,
# the substrate atoms removed per area beyond steady etching number
#     excess = (N/n) * (1-c)**2
# N: halogen sites per area; n: halogen atoms leaving with each substrate atom;
# c: final filled fraction of sites. Uptake is proportional to the empty fraction,
# ion yield to the filled fraction. Areas are in nm^2 and times in s.
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def simulate(sites, stoich, neutral_flux, sticking, ion_flux, ion_yield,
             start=1.0, halogen_yield=0.0, bare_yield=0.0,
             spontaneous=0.0, order=1, rise_time=0.0):
    """Integrate the balances and count removal beyond the final steady line."""
    def rates(theta, ions):
        uptake = sticking * neutral_flux * (1 - theta)**order
        chemical = (ion_yield * ions + spontaneous * neutral_flux) * theta
        etch = chemical + bare_yield * ions * (1 - theta)
        loss = stoich * chemical + halogen_yield * ions * theta
        return uptake, etch, loss

    def net_at_full_ions(theta):
        uptake, _, loss = rates(theta, ion_flux)
        return uptake - loss

    final = brentq(net_at_full_ions, 0.0, 1.0, xtol=1e-14)
    steady_uptake, steady_etch, _ = rates(final, ion_flux)
    scale = sites / (sticking * neutral_flux + stoich * ion_yield * ion_flux)
    end = 40 * (scale + rise_time)

    def derivative(t, state):
        ions = ion_flux
        if rise_time > 0:
            ions = ion_flux * (1 - math.exp(-t / rise_time))
        uptake, etch, loss = rates(state[0], ions)
        return [(uptake - loss) / sites, etch, uptake]

    run = solve_ivp(derivative, (0, end), [start, 0, 0], method="DOP853",
                    rtol=1e-11, atol=1e-12, dense_output=True)
    assert run.success
    return {"c": final, "excess": run.y[1, -1] - steady_etch * end,
            "withheld": steady_uptake * end - run.y[2, -1],
            "rate": steady_etch, "path": run.sol}


def close(value, reference, relative=1e-6):
    return abs(value - reference) <= relative * abs(reference)


# Rough, round inputs in the regime of chlorine atoms and argon ions on silicon
N = 7.0                    # halogen sites, nm^-2
n = 2                      # halogen atoms per departing substrate atom
s = 0.3                    # sticking probability on an empty site
Y = 2.0                    # substrate atoms per ion at full coverage
pressure_mtorr = 0.2       # partial pressure of chlorine atoms
gas_temperature = 500.0    # K
current_ma_cm2 = 1.0       # ion current density, singly charged ions
ion_energy = 100.0         # eV
atom_density = 50.0        # silicon atoms, nm^-3
chlorine_mass_u = 35.45

# Neutral flux, and its definition as a one-sided Maxwell average
pressure = pressure_mtorr * 1e-3 * const.torr
mass = chlorine_mass_u * const.atomic_mass
thermal = const.k * gas_temperature
J = pressure / math.sqrt(2 * math.pi * mass * thermal) * 1e-18
spread = math.sqrt(thermal / mass)
mean_outward = spread * quad(
    lambda x: x * math.exp(-x*x/2) / math.sqrt(2*math.pi), 0, 12)[0]
assert close(J, pressure / thermal * mean_outward * 1e-18, 1e-8)
I = current_ma_cm2 * 10 / const.e * 1e-18

# Derived formulas
c = s*J / (s*J + n*Y*I)
tau = N / (s*J + n*Y*I)
excess = N/n * (1-c)**2
base = (N, n, J, s, I, Y)
main = simulate(*base)
assert close(main["c"], c, 1e-9)
assert close(main["excess"], excess)
assert close(main["withheld"], N*c*(1-c))
assert close(main["excess"] / main["rate"], tau*(1-c)/c)
for multiple in (0.3, 1.0, 3.0):
    formula = c + (1-c)*math.exp(-multiple)
    assert close(main["path"](multiple*tau)[0], formula, 1e-7)

# Other parameter sets, including no neutrals and non-integer stoichiometry
for case in ((10, 4, 50, 0.8, 5, 0.7), (5, 2.5, 900, 0.2, 20, 1.3),
             (7, 3, 0, 0.5, 30, 1.0), (12, 1, 20, 0.1, 60, 3.0)):
    trial = simulate(*case)
    assert close(trial["excess"], case[0]/case[1]*(1-trial["c"])**2)

# With ions off the surface really fills
fill_time = N / (s*J)
fill = solve_ivp(lambda t, x: s*J*(1-x)/N, (0, 20*fill_time), [0.0],
                 rtol=1e-9, atol=1e-11)
assert fill.success and abs(fill.y[0, -1] - 1) < 1e-6

# Random individual events: fill one site, or remove one atom and n halogens
random.seed(12345)
site_count, run_count, duration = 2000, 200, 10*tau
fill_rate, removal_rate = s*J/N, Y*I/N
counts = []
for _ in range(run_count):
    filled, elapsed, removed = site_count, 0.0, 0
    while True:
        filling = fill_rate * (site_count - filled)
        total = filling + removal_rate * filled
        elapsed += random.expovariate(total)
        if elapsed > duration:
            break
        if random.random() * total < filling:
            filled += 1
        else:
            filled -= n
            removed += 1
    counts.append(removed - removal_rate*site_count*c*duration)
event_mean = np.mean(counts) / site_count * N
event_error = np.std(counts, ddof=1) / math.sqrt(run_count) / site_count * N
assert event_error < 0.02 * excess
assert abs(event_mean - excess) < 4 * event_error

# A different starting coverage
partial = simulate(*base, start=0.7)
assert close(partial["excess"], N/n*(1-c)*(0.7-c))

# Effects left out of the main model; strengths are rough assumptions
H, B, reaction, rise, mixed_ratio = 0.4, 0.1, 0.001, 0.001, 2.0
halogen = simulate(*base, halogen_yield=H)
fraction = n*Y / (n*Y + H)
assert close(halogen["excess"], N/n*fraction*(1-halogen["c"])**2)
bare = simulate(*base, bare_yield=B)
assert close(bare["excess"], excess*(1-B/Y))
initial_spontaneous = s / (s + n*reaction)
spont = simulate(*base, start=initial_spontaneous, spontaneous=reaction)
assert close(spont["excess"],
             N/n*(1-spont["c"])*(initial_spontaneous-spont["c"]))
second = simulate(N, n, J, s/(1-c), I, Y, order=2)
assert close(second["c"], c, 1e-9)
assert close(second["excess"], excess*math.log(1+c)/c)
mixed = simulate(mixed_ratio*N, n, J, s, I, Y, start=1/mixed_ratio)
assert close(mixed["excess"], (1-c)*(N-mixed_ratio*N*c)/n)
ramp = simulate(*base, rise_time=rise)
short_rise = tau/1000
short = simulate(*base, rise_time=short_rise)
assert close(excess-short["excess"], s*J*(1-c)*short_rise/n, 0.01)

# Wafer-average heating over five relaxation times, classical heat capacity
wafer_mm = 0.7
heat_per_area = 3 * const.k/const.e * atom_density * wafer_mm*1e6
heating = ion_energy * I * 5*tau / heat_per_area


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def change(label, result):
    show(label, 100*(result["excess"]/excess-1), "%", 3)


show("Halogen site density N", N, "nm^-2")
show("Stoichiometry n", n)
show("Sticking probability s", s)
show("Full-coverage ion yield Y", Y, "atoms/ion")
show("Chlorine partial pressure", pressure_mtorr, "mTorr")
show("Gas temperature", gas_temperature, "K")
show("Chlorine atomic mass", chlorine_mass_u, "u")
show("Ion current density", current_ma_cm2, "mA/cm2")
show("Ion energy", ion_energy, "eV")
show("Silicon atom density", atom_density, "nm^-3")
show("Neutral flux J", J, "nm^-2 s^-1")
show("Ion flux I", I, "nm^-2 s^-1")
show("Sticking supply sJ", s*J, "nm^-2 s^-1")
show("Full-coverage halogen removal nYI", n*Y*I, "nm^-2 s^-1")
show("Final coverage c", c)
show("Relaxation time tau", tau*1e3, "ms")
show("Filling time without ions", fill_time*1e3, "ms")
show("Yield after one tau", Y*main["path"](tau)[0], "atoms/ion")
show("Yield after three tau", Y*main["path"](3*tau)[0], "atoms/ion")
show("Final yield", Y*c, "atoms/ion")
show("Steady removal rate", main["rate"], "nm^-2 s^-1")
show("Steady etch rate", main["rate"]/atom_density, "nm/s")
show("Stored halogen released", N*(1-main["c"]), "nm^-2")
show("Halogen uptake withheld", main["withheld"], "nm^-2")
show("Excess, formula", excess, "nm^-2", 6)
show("Excess, integrated", main["excess"], "nm^-2", 6)
show("Excess, formula, converted", excess/100, "angstrom^-2")
show("Excess, random events", event_mean, "nm^-2")
show("Standard error, random events", event_error, "nm^-2", 2)
show("Excess depth", excess/atom_density, "nm")
show("Excess depth, converted", excess/atom_density*10, "angstrom")
show("Lead time", main["excess"]/main["rate"]*1e3, "ms")
show("Excess from starting coverage 0.7", partial["excess"], "nm^-2")
show("Assumed mixed-layer site ratio M/N", mixed_ratio)
change("Change of excess, mixed layer", mixed)
change("Change, second-order uptake at same c", second)
show("Assumed halogen-only yield H", H, "atoms/ion")
show("Final coverage with halogen-only loss", halogen["c"])
change("Change, halogen-only loss", halogen)
show("Assumed bare sputter yield B", B, "atoms/ion")
change("Change, bare sputtering", bare)
show("Assumed spontaneous reaction probability", reaction)
show("Starting coverage with spontaneous etching", initial_spontaneous)
change("Change, spontaneous etching", spont)
show("Assumed ion rise time", rise*1e3, "ms")
change("Change, ion rise time", ramp)
show("Wafer thickness", wafer_mm, "mm")
show("Wafer heating in five tau", heating, "K", 2)
print("success")
```

It prints:

```
Halogen site density N: 7 nm^-2
Stoichiometry n: 2
Sticking probability s: 0.3
Full-coverage ion yield Y: 2 atoms/ion
Chlorine partial pressure: 0.2 mTorr
Gas temperature: 500 K
Chlorine atomic mass: 35.45 u
Ion current density: 1 mA/cm2
Ion energy: 100 eV
Silicon atom density: 50 nm^-3
Neutral flux J: 527.7 nm^-2 s^-1
Ion flux I: 62.42 nm^-2 s^-1
Sticking supply sJ: 158.3 nm^-2 s^-1
Full-coverage halogen removal nYI: 249.7 nm^-2 s^-1
Final coverage c: 0.388
Relaxation time tau: 17.16 ms
Filling time without ions: 44.22 ms
Yield after one tau: 1.226 atoms/ion
Yield after three tau: 0.837 atoms/ion
Final yield: 0.7761 atoms/ion
Steady removal rate: 48.44 nm^-2 s^-1
Steady etch rate: 0.9688 nm/s
Stored halogen released: 4.284 nm^-2
Halogen uptake withheld: 1.662 nm^-2
Excess, formula: 1.31073 nm^-2
Excess, integrated: 1.31073 nm^-2
Excess, formula, converted: 0.01311 angstrom^-2
Excess, random events: 1.307 nm^-2
Standard error, random events: 0.0073 nm^-2
Excess depth: 0.02621 nm
Excess depth, converted: 0.2621 angstrom
Lead time: 27.06 ms
Excess from starting coverage 0.7: 0.6682 nm^-2
Assumed mixed-layer site ratio M/N: 2
Change of excess, mixed layer: -63.4 %
Change, second-order uptake at same c: -15.5 %
Assumed halogen-only yield H: 0.4 atoms/ion
Final coverage with halogen-only loss: 0.3657
Change, halogen-only loss: -2.32 %
Assumed bare sputter yield B: 0.1 atoms/ion
Change, bare sputtering: -5 %
Assumed spontaneous reaction probability: 0.001
Starting coverage with spontaneous etching: 0.9934
Change, spontaneous etching: -0.756 %
Assumed ion rise time: 1 ms
Change, ion rise time: -3.63 %
Wafer thickness: 0.7 mm
Wafer heating in five tau: 0.059 K
success
```
